# Elastica Profiles of In-Phase Step Meanders without Desorption: a numerical check

```python
"""
Result under test: periodic, untilted stationary profiles of
    z_t = -d/dx [ (alpha*m + beta*dkappa/dx) / W^2 ],
    m = dz/dx, W = sqrt(1+m^2), kappa = d(m/W)/dx
are Euler elasticas, kappa = -z/ell^2, ell = sqrt(beta/alpha), and
    wavelength/neutral wavelength = (2/pi)*(2E-K), parameter M = sin^2(theta0/2),
where theta0 is the steepest angle. Smooth graphs need 0 < M < 1/2.
Dimensionless tests use alpha = beta = ell = 1. The terrace test uses
terrace width = diffusivity = atomic area = 1.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk, ellipj, ellipeinc, gamma

pi = np.pi


def fourier_derivative(n, length):
    """Spectral derivative matrix on an odd periodic grid."""
    wave = 2j*pi*np.fft.fftfreq(n, d=length/n)
    return np.fft.ifft(wave[:, None]*np.fft.fft(np.eye(n), axis=0), axis=0).real


# ---- terrace diffusion solved in two dimensions, compared with the current law
def terrace_current(length, flux, capillary, inverse_es_length):
    nx, ny = 41, 7
    x = np.arange(nx)*length/nx
    slope = np.cos(2*pi*x/length)
    root = np.sqrt(1 + slope**2)
    dx = fourier_derivative(nx, length)
    curvature = dx @ (slope/root)
    eta = (1 - np.cos(pi*np.arange(ny)/(ny-1)))/2
    powers = np.vander(eta, ny, increasing=True)
    dpowers = np.zeros_like(powers)
    for j in range(1, ny):
        dpowers[:, j] = j*eta**(j-1)
    deta = dpowers @ np.linalg.inv(powers)
    weights = np.linalg.solve(powers.T, 1/np.arange(1, ny+1))
    d_y = np.kron(np.eye(nx), deta)
    d_x = np.kron(dx, np.eye(ny)) - np.kron(np.diag(slope), deta)
    matrix = d_x @ d_x + d_y @ d_y
    source = -flux*np.ones(nx*ny)
    edge_density = -capillary*curvature
    normal = (-np.repeat(slope, ny)[:, None]*d_x + d_y)/np.repeat(root, ny)[:, None]
    identity = np.eye(nx*ny)
    low = np.arange(nx)*ny
    high = low + ny - 1
    matrix[low] = identity[low]
    source[low] = edge_density
    matrix[high] = normal[high] + inverse_es_length*identity[high]
    source[high] = inverse_es_length*edge_density
    density = np.linalg.solve(matrix, source)
    current = -(d_x @ density).reshape(nx, ny) @ weights
    law = flux*slope/(2*root**2)/(1 + inverse_es_length/root)
    law = law + capillary*(dx @ curvature)/root**2
    return np.max(abs(current-law))/np.max(abs(law))


terrace_errors = []
for case in [(1., 0., 0.), (0., 1., 0.), (1., 0., 0.7)]:
    coarse = terrace_current(100., *case)
    fine = terrace_current(200., *case)
    assert fine < 0.1 and fine < 0.6*coarse
    terrace_errors.append(fine)


# ---- stationary equation integrated along the arc from inflection to crest
def stationary(theta0, es_ratio=0., edge_ratio=0., repulsion=0.):
    """Return wavelength, amplitude and arc length of one period.
    es_ratio = terrace width / step-edge barrier length, applied to the
    deposition current only;
    edge_ratio = edge / terrace relaxation; repulsion = energy ratio b
    in the line energy W + b W^3."""
    def rhs(s, y):
        theta, force = y[:2]
        c = np.cos(theta)
        drive = (1+es_ratio)/(1+es_ratio*c)
        if edge_ratio:
            drive *= (1+edge_ratio)*c/(c+edge_ratio)
        stiffness = 1.
        if repulsion:
            stiffness += 3*repulsion*(2/c**2-1)/c**2
        return [force/stiffness, -np.sin(theta)*drive, c, np.sin(theta)]

    def crest(s, y):
        return y[0]
    crest.terminal = True
    crest.direction = -1
    run = solve_ivp(rhs, (0, 1000), [theta0, 0, 0, 0], method="DOP853",
                    events=crest, rtol=1e-10, atol=1e-12)
    assert run.status == 1
    return 4*run.y[2, -1], run.y[3, -1], 4*run.t[-1]


def ratio_formula(parameter):
    return 2/pi*(2*ellipe(parameter)-ellipk(parameter))


previous = 1.0
for degrees in [5, 20, 40, 60, 80, 90]:
    angle = np.radians(degrees)
    parameter = np.sin(angle/2)**2
    wave, amplitude, arc = stationary(angle)
    assert abs(wave/(2*pi)-ratio_formula(parameter)) < 1e-7
    assert abs(amplitude-2*np.sqrt(parameter)) < 1e-7
    assert abs(arc-4*ellipk(parameter)) < 1e-6
    assert wave/(2*pi) < previous
    previous = wave/(2*pi)
lower_ratio = 4*np.sqrt(pi)/gamma(0.25)**2
assert abs(previous-lower_ratio) < 1e-7
small_wave, small_amplitude, _ = stationary(0.05)
assert abs((1-small_wave/(2*pi))/(3*small_amplitude**2/16)-1) < 0.01

# A larger amplitude must overhang: integrate the curve from its crest.
overhang = solve_ivp(lambda s, y: [np.sin(y[1]), -y[0]], (0, 8), [1.6, 0],
                     rtol=1e-10, atol=1e-12, max_step=0.01)
assert abs(np.min(np.cos(overhang.y[1]))-(1-1.6**2/2)) < 1e-4
assert np.min(np.cos(overhang.y[1])) < 0

# A nonzero constant current gives a periodic slope but a tilted profile.
test_current = 0.05


def tilted_rhs(x, y):
    return [y[1]*(1+y[0]**2)**1.5, -y[0]+test_current*(1+y[0]**2), y[0]]


def cycle_end(x, y):
    return y[1] if x > 0.5 else -1.


cycle_end.terminal = True
cycle_end.direction = -1
tilted = solve_ivp(tilted_rhs, (0, 30), [0.5, 0, 0], events=cycle_end,
                   method="DOP853", rtol=1e-10, atol=1e-12)
assert tilted.status == 1 and abs(tilted.y[0, -1]-0.5) < 1e-6
mean_tilt = tilted.y[2, -1]/tilted.t[-1]
assert mean_tilt > 0.01

# ---- explicit elastica inserted in the full evolution equation
parameter = 0.15
period = 2*pi*ratio_formula(parameter)
points = 81
grid = np.arange(points)*period/points
folded = np.minimum(grid, period-grid)
sign = np.where(folded <= period/4, 1., -1.)
folded = np.where(folded <= period/4, folded, period/2-folded)
arc = folded.copy()
for _ in range(30):
    sn, cn, dn, phase = ellipj(arc, parameter)
    arc -= (2*ellipeinc(phase, parameter)-arc-folded)/(2*dn**2-1)
sn, cn, dn, phase = ellipj(arc, parameter)
profile = sign*2*np.sqrt(parameter)*cn
derivative = fourier_derivative(points, period)


def excess_current(z):
    slope = derivative @ z
    root = np.sqrt(1+slope**2)
    return (slope+derivative @ (derivative @ (slope/root)))/root**2


slope = derivative @ profile
root = np.sqrt(1+slope**2)
residual = np.max(abs(excess_current(profile)))/np.max(abs(slope/root**2))
assert residual < 1e-6


def energy(z):
    m = derivative @ z
    return np.mean(np.sqrt(1+m**2)-z**2/2)*period


shift = 1e-3
e_plus, e_zero, e_minus = [energy(f*profile) for f in (1+shift, 1, 1-shift)]
second_variation = (e_plus-2*e_zero+e_minus)/shift**2
variation_formula = -period*np.mean(slope**2*(1/root-1/root**3))
assert abs((e_plus-e_minus)/(2*shift)) < 1e-5
assert abs(second_variation/variation_formula-1) < 1e-3 and second_variation < 0

# Instability rate: linear operator against the full nonlinear evolution.
hessian = -np.eye(points)-derivative @ np.diag(root**-3) @ derivative
linear = derivative @ np.diag(root**-2) @ derivative @ hessian
unstable_rate = np.max(np.linalg.eigvals(linear).real)
runs = []
for factor in (1+1e-4, 1-1e-4):
    run = solve_ivp(lambda t, z: -derivative @ excess_current(z), (0, 2),
                    factor*profile, method="BDF", t_eval=[1, 2],
                    rtol=1e-8, atol=1e-10)
    assert run.success
    runs.append(run.y)
separation = np.linalg.norm(runs[0]-runs[1], axis=0)
observed_rate = np.log(separation[1]/separation[0])
assert unstable_rate > 0 and abs(observed_rate/unstable_rate-1) < 0.02

# ---- example: rough Si(111) homoepitaxy regime, lengths in nm, energies in eV
temperature = 700.
terrace = 3.
deposition = 0.1
hop = 0.384
bilayer = 0.314
atom_area = hop**2*np.sqrt(3)/4
line_tension = 0.3
attempt = 1e13
hop_energy, formation_energy = 0.8, 0.4
es_energy, desorption_energy = 0.15, 3.0
thermal = boltzmann*temperature/charge
diffusivity = hop**2*attempt/4*np.exp(-hop_energy/thermal)
coverage = np.exp(-formation_energy/thermal)
capillary_length = atom_area*line_tension/thermal
alpha = deposition*terrace**2/2
beta = coverage*diffusivity*capillary_length*terrace
ell = np.sqrt(beta/alpha)
neutral = 2*pi*ell
q_values = np.linspace(0.01, 1.2, 20001)/ell
growth = alpha*q_values**2-beta*q_values**4
fastest = 2*pi/q_values[np.argmax(growth)]
assert abs(fastest/(np.sqrt(2)*neutral)-1) < 1e-3
chosen = brentq(lambda p: ratio_formula(p)-0.8, 1e-6, 0.5)
chosen_angle = 2*np.arcsin(np.sqrt(chosen))

# Sizes of neglected effects
# The finite-barrier ratios here change the deposition current only. A finite
# barrier also multiplies the capillary current by 1+m^2*w/(d+w), with w the
# local terrace width and d the barrier length. That factor is left out here;
# with it the barrier raises the lower ratio instead of lowering it.
es_length = hop*np.exp(es_energy/thermal)
es_ratio = terrace/es_length
es_lower = stationary(pi/2, es_ratio=es_ratio)[0]/(2*pi)
es_neutral = neutral*np.sqrt(1+es_ratio)
repulsion = pi**2*thermal**2/(6*line_tension**2*terrace**2)
# Check the stiffness used for the repulsive train from its energy.
m_test, dm = 1.3, 1e-3


def train_energy(m):
    return np.sqrt(1+m*m)+repulsion*(1+m*m)**1.5


numeric = (train_energy(m_test+dm)-2*train_energy(m_test)
           + train_energy(m_test-dm))/dm**2
w_test = np.sqrt(1+m_test**2)
stiff_test = w_test**-3*(1+3*repulsion*w_test**2*(2*w_test**2-1))
assert abs(numeric/stiff_test-1) < 1e-5
atomic_angle = np.arccos(hop/terrace)
angles = np.linspace(0.1, atomic_angle, 40)
linear_wave = 2*pi*np.sqrt(1+3*repulsion)
repelled = np.array([stationary(a, repulsion=repulsion)[0] for a in angles])/linear_wave
both = np.array([stationary(a, es_ratio=es_ratio, repulsion=repulsion)[0]
                 for a in angles])/linear_wave
edge_lower = [stationary(np.radians(89.99), edge_ratio=r)[0]/(2*pi) for r in (0.1, 1.)]
assert abs(stationary(pi/3, edge_ratio=1e6)[0]/(2*pi)-1) < 1e-5
evaporation = coverage*attempt*np.exp(-desorption_energy/thermal)/deposition
excess = deposition*terrace**2/(2*diffusivity)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Current-law error, deposition, wavelength 200 terraces", terrace_errors[0])
show("Current-law error, capillarity, same wavelength", terrace_errors[1])
show("Current-law error, deposition with finite edge barrier, same wavelength", terrace_errors[2])
show("Lower wavelength / neutral wavelength", lower_ratio, digits=7)
for degrees in (30, 60, 90):
    p = np.sin(np.radians(degrees)/2)**2
    print(f"Steepest angle {degrees} deg: wavelength ratio {ratio_formula(p):.5f},"
          f" amplitude/ell {2*np.sqrt(p):.5f}")
show("Mean slope for test excess current 0.05", mean_tilt)
show("Test elastica M", parameter)
show("Test elastica relative current residual", residual, digits=2)
show("Test elastica second energy variation", second_variation)
show("Test elastica instability rate, linear", unstable_rate)
show("Test elastica instability rate, nonlinear run", observed_rate)
show("Temperature", temperature, "K")
show("Terrace width", terrace, "nm")
show("Miscut", np.degrees(np.arctan(bilayer/terrace)), "deg", 3)
show("Deposition", deposition, "bilayer/s")
show("Hop distance", hop, "nm")
show("Area per atom", atom_area, "nm^2")
show("Line tension, rough", line_tension, "eV/nm")
show("Attempt rate, rough", attempt, "1/s")
print(f"Hop, formation energies, rough: {hop_energy}, {formation_energy} eV")
print(f"Step-edge, desorption energies, rough: {es_energy}, {desorption_energy} eV")
show("Thermal energy", thermal, "eV")
show("Adatom diffusivity", diffusivity, "nm^2/s", 4)
show("Equilibrium adatom coverage", coverage, digits=4)
show("Capillary length Gamma", capillary_length, "nm", 4)
show("alpha", alpha, "nm^2/s", 4)
show("beta", beta, "nm^4/s", 4)
show("ell", ell, "nm", 4)
show("Neutral wavelength", neutral, "nm", 4)
show("Lower wavelength limit", lower_ratio*neutral, "nm", 4)
show("Limiting amplitude", np.sqrt(2)*ell, "nm", 4)
show("Fastest-growing wavelength", fastest, "nm", 4)
show("Fastest-mode e-folding time", 1/np.max(growth), "s", 4)
show("Profile at 0.8 neutral: wavelength", 0.8*neutral, "nm", 4)
show("Profile at 0.8 neutral: M", chosen)
show("Profile at 0.8 neutral: steepest angle", np.degrees(chosen_angle), "deg", 4)
show("Profile at 0.8 neutral: amplitude", 2*np.sqrt(chosen)*ell, "nm", 4)
show("Profile at 0.8 neutral: arc length", 4*ellipk(chosen)*ell, "nm", 4)
show("Step-edge barrier length", es_length, "nm", 4)
show("Neutral wavelength with finite barrier", es_neutral, "nm", 4)
show("Lower ratio, finite barrier in deposition current only", es_lower, digits=4)
show("Entropic repulsion / line tension", repulsion, digits=3)
show("Angle where local terrace is one hop wide", np.degrees(atomic_angle), "deg", 4)
print(f"With repulsion: minimum ratio {min(repelled):.4f} at "
      f"{np.degrees(angles[np.argmin(repelled)]):.1f} deg; at one-hop angle {repelled[-1]:.4f}")
print(f"With repulsion, and finite barrier in deposition current only: minimum ratio {min(both):.4f} at "
      f"{np.degrees(angles[np.argmin(both)]):.1f} deg")
show("Neutral wavelength with both", es_neutral*np.sqrt(1+3*repulsion), "nm", 4)
print(f"Lower ratio for edge/terrace relaxation 0.1 and 1: "
      f"{edge_lower[0]:.4f}, {edge_lower[1]:.4f}")
show("Evaporation / deposition", evaporation, digits=2)
show("Maximum adatom coverage rise from deposition alone", excess, digits=2)
show("Rise from deposition alone / equilibrium adatom coverage", excess/coverage, digits=2)
show("Terrace width / ell", terrace/ell, digits=3)
print("success")
```

Running it gives:

```
Current-law error, deposition, wavelength 200 terraces: 0.015994
Current-law error, capillarity, same wavelength: 0.017425
Current-law error, deposition with finite edge barrier, same wavelength: 0.017693
Lower wavelength / neutral wavelength: 0.5393526
Steepest angle 30 deg: wavelength ratio 0.94866, amplitude/ell 0.51764
Steepest angle 60 deg: wavelength ratio 0.79525, amplitude/ell 1.00000
Steepest angle 90 deg: wavelength ratio 0.53935, amplitude/ell 1.41421
Mean slope for test excess current 0.05: 0.054684
Test elastica M: 0.15
Test elastica relative current residual: 3.2e-11
Test elastica second energy variation: -0.69453
Test elastica instability rate, linear: 0.31877
Test elastica instability rate, nonlinear run: 0.31879
Temperature: 700 K
Terrace width: 3 nm
Miscut: 5.98 deg
Deposition: 0.1 bilayer/s
Hop distance: 0.384 nm
Area per atom: 0.06385 nm^2
Line tension, rough: 0.3 eV/nm
Attempt rate, rough: 1e+13 1/s
Hop, formation energies, rough: 0.8, 0.4 eV
Step-edge, desorption energies, rough: 0.15, 3.0 eV
Thermal energy: 0.060321 eV
Adatom diffusivity: 6.41e+05 nm^2/s
Equilibrium adatom coverage: 0.001319
Capillary length Gamma: 0.3176 nm
alpha: 0.45 nm^2/s
beta: 805.2 nm^4/s
ell: 42.3 nm
Neutral wavelength: 265.8 nm
Lower wavelength limit: 143.4 nm
Limiting amplitude: 59.82 nm
Fastest-growing wavelength: 375.9 nm
Fastest-mode e-folding time: 1.591e+04 s
Profile at 0.8 neutral: wavelength: 212.6 nm
Profile at 0.8 neutral: M: 0.24471
Profile at 0.8 neutral: steepest angle: 59.3 deg
Profile at 0.8 neutral: amplitude: 41.85 nm
Profile at 0.8 neutral: arc length: 284.8 nm
Step-edge barrier length: 4.616 nm
Neutral wavelength with finite barrier: 341.4 nm
Lower ratio, finite barrier in deposition current only: 0.4636
Entropic repulsion / line tension: 0.00739
Angle where local terrace is one hop wide: 82.65 deg
With repulsion: minimum ratio 0.5518 at 82.6 deg; at one-hop angle 0.5518
With repulsion, and finite barrier in deposition current only: minimum ratio 0.4515 at 82.6 deg
Neutral wavelength with both: 345.2 nm
Lower ratio for edge/terrace relaxation 0.1 and 1: 0.6339, 0.8360
Evaporation / deposition: 3.3e-11
Maximum adatom coverage rise from deposition alone: 7e-07
Rise from deposition alone / equilibrium adatom coverage: 0.00053
Terrace width / ell: 0.0709
success
```
